\section{Limits and scaling of the reciprocal miscibility gap}

\subsection{Model and conventions}

A crystal $(\mathrm{A,B})_a(\mathrm{X,Y})_c$ has $a$ sites of the first sublattice and $c$ sites of the second per formula unit. Let $y$ be the site fraction of B and $z$ that of Y. Both sublattices are full, each mixes at random, and the molar Gibbs energy per formula unit is
\begin{equation}
\begin{aligned}
G={}&(1-y)(1-z)G_{AX}+y(1-z)G_{BX}+(1-y)zG_{AY}+yzG_{BY}\\
&+aRT[y\ln y+(1-y)\ln(1-y)]+cRT[z\ln z+(1-z)\ln(1-z)]\\
&+L_1y(1-y)+L_2z(1-z).
\end{aligned}
\label{eq:G}
\end{equation}
The reciprocal energy is
\begin{equation}
\Delta G=G_{AX}+G_{BY}-G_{BX}-G_{AY}\neq0 .
\label{eq:dG}
\end{equation}
We take $\Delta G$, $L_1$ and $L_2$ as independent of temperature and composition. For $\Delta G>0$ the stable pair of end members is BX + AY, because its summed Gibbs energy is the lower one; for $\Delta G<0$ it is AX + BY. Write $\sigma=\Delta G/|\Delta G|$.

In the carbonitride $(\mathrm{Ti,Nb})(\mathrm{C,N})$ we set A = Ti, B = Nb, X = C, Y = N and $a=c=1$. The model crystal has the assumed parameters $\Delta G=$ 60 kJ/mol, $L_1=$ 8 kJ/mol and $L_2=$ −4 kJ/mol. Its stable pair is therefore NbC + TiN, and the numbers below belong to this model.

\subsection{Spinodal and critical temperature}

The second derivatives of \eqref{eq:G} are
\begin{equation}
G_{yy}=\frac{aRT}{y(1-y)}-2L_1,\qquad
G_{zz}=\frac{cRT}{z(1-z)}-2L_2,\qquad G_{yz}=\Delta G .
\label{eq:hess}
\end{equation}
A homogeneous crystal is locally stable when this Hessian is positive definite. Stability ends where its determinant vanishes while both diagonal elements are positive:
\begin{equation}
\left[\frac{aRT}{y(1-y)}-2L_1\right]\left[\frac{cRT}{z(1-z)}-2L_2\right]=\Delta G^2 .
\label{eq:spin}
\end{equation}

Three temperatures absorb the energies and the site numbers,
\begin{equation}
\theta_0=\frac{|\Delta G|}{4R\sqrt{ac}},\qquad \theta_1=\frac{L_1}{2aR},\qquad \theta_2=\frac{L_2}{2cR},
\label{eq:theta}
\end{equation}
and two variables between 0 and 1 absorb the composition, $p=4y(1-y)$ and $q=4z(1-z)$. Equation \eqref{eq:spin} becomes $(T-p\theta_1)(T-q\theta_2)=pq\,\theta_0^2$. Its larger root is the spinodal temperature, where this root is positive:
\begin{equation}
T_s=\frac{p\theta_1+q\theta_2}{2}+\sqrt{\left(\frac{p\theta_1-q\theta_2}{2}\right)^2+pq\,\theta_0^2}.
\label{eq:Ts}
\end{equation}
At the centre, $p=q=1$, it is
\begin{equation}
T_c=\frac{\theta_1+\theta_2}{2}+\sqrt{\left(\frac{\theta_1-\theta_2}{2}\right)^2+\theta_0^2}.
\label{eq:Tc}
\end{equation}

Suppose $T_c>0$. For $T>T_c$ both $T-\theta_1$ and $T-\theta_2$ are positive and their product exceeds $\theta_0^2$. Since $T/p\ge T$ and $T/q\ge T$, the product $(T/p-\theta_1)(T/q-\theta_2)$ exceeds $\theta_0^2$ at every composition. Hence $G$ is convex over the whole composition square and no gap exists. Below $T_c$ the centre is unstable. Thus $T_c$ is the top of the miscibility gap, and the critical point lies at $y=z=1/2$. For $L_1=L_2=0$,
\begin{equation}
T_c=\theta_0=\frac{|\Delta G|}{4R\sqrt{ac}} .
\label{eq:Tc0}
\end{equation}

\subsection{Dimensional analysis}

The critical temperature connects six quantities: $RT_c$, $|\Delta G|$, $L_1$, $L_2$, $a$ and $c$. Two changes of scale leave the physics alone. The unit of energy may change, which multiplies the first four by a common factor. The formula unit may be enlarged, which multiplies $|\Delta G|$, $L_1$, $L_2$, $a$ and $c$ by a common factor at fixed $T_c$. Four groups remain:
\begin{equation}
\tau=\frac{T_c}{\theta_0},\quad
\ell_1=\frac{\theta_1}{\theta_0}=\frac{2L_1}{|\Delta G|}\sqrt{\frac ca},\quad
\ell_2=\frac{\theta_2}{\theta_0}=\frac{2L_2}{|\Delta G|}\sqrt{\frac ac},\quad
\rho=\sqrt{\frac ac}.
\label{eq:groups}
\end{equation}
With the half sum $s=(\ell_1+\ell_2)/2$ and the half difference $d=(\ell_1-\ell_2)/2$, equation \eqref{eq:Tc} reads
\begin{equation}
\tau=s+\sqrt{1+d^2}.
\label{eq:tau}
\end{equation}
The site ratio has dropped out of $\tau$, though it will return in the compositions. The half sum shifts the critical temperature rigidly. The half difference measures how far $\theta_1$ and $\theta_2$ differ on the scale of $\theta_0$, and its magnitude distinguishes the two regimes below.

\subsection{Weak and strong interactions within a sublattice}

\paragraph{Reciprocal regime, $|d|\ll1$.} Expansion of the root gives
\begin{equation}
\tau=1+s+\frac{d^2}{2}+O(d^4),\qquad
T_c\simeq\theta_0+\frac{\theta_1+\theta_2}{2}+\frac{(\theta_1-\theta_2)^2}{8\theta_0}.
\label{eq:small}
\end{equation}
To first order the critical temperature rises by the mean of $\theta_1$ and $\theta_2$.

\paragraph{Single-sublattice regime, $|d|\gg1$.} Now $\sqrt{1+d^2}=|d|+1/(2|d|)+\dots$, so that
\begin{equation}
T_c\simeq\max(\theta_1,\theta_2)+\frac{\theta_0^2}{|\theta_1-\theta_2|}.
\label{eq:large}
\end{equation}
If the larger $\theta$ is positive and much greater than $\theta_0^2/|\theta_1-\theta_2|$, its sublattice sets the critical temperature, and the reciprocal energy enters in second order. If $\theta_1=\theta_2$, then $d=0$ however small $\theta_0$ is, and the shift stays linear: $T_c=\theta_1+\theta_0$.

\paragraph{Crossover.} The leading forms $1$ and $|d|$ of the root in \eqref{eq:tau} meet at $|d|=1$, that is at
\begin{equation}
|cL_1-aL_2|=\sqrt{ac}\,|\Delta G| .
\label{eq:cross}
\end{equation}

\paragraph{Loss of the gap.} Equation \eqref{eq:tau} gives $\tau\le0$ when $s<0$ and $s^2-d^2=\ell_1\ell_2\ge1$. Both interaction parameters are then negative and $4L_1L_2\ge\Delta G^2$. In that case $G$ is convex at every positive temperature. On approach to this limit, multiplying and dividing \eqref{eq:tau} by $\sqrt{1+d^2}-s$ gives
\begin{equation}
\tau=\frac{1-\ell_1\ell_2}{\sqrt{1+d^2}-s}\simeq\frac{1-\ell_1\ell_2}{2|s|},
\label{eq:vanish}
\end{equation}
so the critical temperature vanishes linearly in $1-\ell_1\ell_2$.

\subsection{Direction of the critical tie line}

At the critical point the tie line shrinks to the null direction of the Hessian, $G_{yy}\,\delta y+\Delta G\,\delta z=0$. With $G_{yy}=4aR(T_c-\theta_1)$ and \eqref{eq:tau},
\begin{equation}
\frac{\delta z}{\delta y}=-\sigma\kappa,\qquad
\kappa=\rho\left(\sqrt{1+d^2}-d\right)=\rho\,e^{-\operatorname{arsinh}d}.
\label{eq:kappa}
\end{equation}
Since $\kappa>0$, the sign of the slope is that of the diagonal joining the stable pair. For $\Delta G>0$ one phase moves towards BX and the other towards AY. The critical tie line coincides with that diagonal when $\kappa=1$.

For small $|d|$, $\kappa\simeq\rho(1-d)$. For large positive $d$, $\kappa\simeq\rho/(2d)$; if also $2d\gg\rho$, the phases differ mainly in $y$. For large negative $d$, $\kappa\simeq2\rho|d|$; if also $2\rho|d|\gg1$, they differ mainly in $z$. At $d=\pm1$, $\kappa/\rho=\sqrt2\mp1$.

The same quantity governs the sensitivity of $T_c$. Put $\eta=(\kappa/\rho)^2=e^{-2\operatorname{arsinh}d}$. Differentiation of \eqref{eq:Tc} yields
\begin{equation}
\frac{\partial T_c}{\partial\theta_1}=\frac{1}{1+\eta},\qquad
\frac{\partial T_c}{\partial\theta_2}=\frac{\eta}{1+\eta},\qquad
\frac{\partial T_c}{\partial\theta_0}=\frac{1}{\sqrt{1+d^2}} .
\label{eq:sens}
\end{equation}

\subsection{Dilute compositions}

For $L_1=L_2=0$ the spinodal is $T_s=\theta_0\sqrt{pq}$. When little B is present,
\begin{equation}
T_s=2\theta_0\sqrt{q\,y}\left(1-\frac y2+\dots\right).
\label{eq:dilute}
\end{equation}
The square root makes the spinodal rise steeply from the edge of the composition square.

An interaction on the other sublattice changes this edge. Take $L_1=0$, $L_2\ne0$, and define
\begin{equation}
p_*=q\left(\frac{\theta_2}{\theta_0}\right)^2,\qquad w=\frac{p}{p_*}.
\end{equation}
Equation \eqref{eq:Ts} becomes
\begin{equation}
T_s=\frac{q|\theta_2|}{2}\left(\sqrt{1+4w}\pm1\right),
\label{eq:edge}
\end{equation}
with the upper sign for $L_2>0$ and the lower for $L_2<0$. For $w\gg1$ it reduces to $\theta_0\sqrt{pq}\pm q|\theta_2|/2$: the square-root law with a constant shift. For $w\ll1$ it gives
\begin{equation}
T_s\simeq q\theta_2(1+w)\quad(L_2>0),\qquad
T_s\simeq q|\theta_2|\,w(1-w)\quad(L_2<0).
\end{equation}
In the first case a gap of the second sublattice survives at the edge. In the second the spinodal starts linearly, as $p\,\theta_0^2/|\theta_2|$. In both cases the leading forms cross at $w=1$. Both regimes are reached by varying $y$ if $p_*\ll1$.

\subsection{Compositions of the coexisting phases}

Terms linear in $y$ or $z$ do not affect coexistence, so $\Delta G\,yz$ may be replaced by $\Delta G(y-\frac12)(z-\frac12)$. With $m=2y-1$ and $n=\sigma(1-2z)$ the reduced Gibbs energy is unchanged when $(m,n)\to(-m,-n)$. If its minimum lies off the centre, a horizontal plane touches it at two opposite points, which are the ends of a tie line through the centre. The conditions for a minimum are
\begin{equation}
T\operatorname{artanh}m=\theta_1m+\frac{\theta_0}{\rho}n,\qquad
T\operatorname{artanh}n=\theta_2n+\rho\,\theta_0m .
\label{eq:tie}
\end{equation}

\paragraph{Near the critical point.} Let $\varepsilon=1-T/T_c\ll1$. Multiply the first condition by $am$, the second by $cn$, and add. On the right stands the quadratic form
\begin{equation}
Q=a\theta_1m^2+c\theta_2n^2+2\sqrt{ac}\,\theta_0mn .
\end{equation}
In the variables $\sqrt a\,m$ and $\sqrt c\,n$ its largest eigenvalue is $T_c$, reached along $n=\kappa m$. The true direction deviates from this by $O(\varepsilon)$, which changes $Q$ in relative order $\varepsilon^2$. Using $\operatorname{artanh}m=m+m^3/3+\dots$, the leading balance is $\varepsilon(am^2+cn^2)=(am^4+cn^4)/3$. Therefore
\begin{equation}
m^2\simeq3\varepsilon\,\frac{1+\eta}{1+\rho^2\eta^2},\qquad n^2\simeq\rho^2\eta\,m^2 .
\label{eq:landau}
\end{equation}
For $d\to\infty$, $\eta\to0$ and $m^2\to3\varepsilon$: the first sublattice unmixes alone. For $L_1=L_2=0$, $\eta=1$ and $m^2\simeq6\varepsilon/(1+\rho^2)$.

\paragraph{The site ratio.} Let $L_1=L_2=0$ and $t=T/\theta_0<1$. Equation \eqref{eq:tie} becomes
\begin{equation}
m=\tanh\frac{n}{\rho t},\qquad n=\tanh\frac{\rho m}{t}.
\label{eq:tanh}
\end{equation}
Elimination of $n$ gives $m$ as an increasing, concave function of itself for $m>0$, with initial slope $1/t^2>1$. There is thus one positive solution, and with its mirror image it is the minimum.

For $\rho\gg1$ at fixed $t$, $m$ is small, and expansion of the first relation in \eqref{eq:tanh} leaves
\begin{equation}
n\simeq\tanh\left(\frac{n}{t^2}-\frac{n^3}{3\rho^2t^4}\right),\qquad m\simeq\frac{n}{\rho t}.
\label{eq:rho}
\end{equation}
The sublattice with fewer sites unmixes strongly and the other follows weakly. Exchange of the sublattices gives the case $\rho\ll1$; the two cases meet at $\rho=1$, where $m=n$.

At low temperature both $m$ and $n$ approach 1, and \eqref{eq:tanh} gives the residual site fractions
\begin{equation}
\frac{1-m}{2}\simeq e^{-|\Delta G|/(2aRT)},\qquad
\frac{1-n}{2}\simeq e^{-|\Delta G|/(2cRT)} .
\label{eq:lowT}
\end{equation}
For $\rho\gg1$ the second sublattice saturates first. With $n\simeq1$ the first follows $m\simeq\tanh[1/(\rho t)]$, whose crossover lies at $t=1/\rho$.

\paragraph{Equal site numbers.} For $a=c$ and $L_1=L_2=0$ the central tie line follows the diagonal and $m=\tanh(m/t)$. Let $y_b=(1-m)/2$ be the B fraction in the AY-rich phase for $\Delta G>0$. Inverting $t=m/\operatorname{artanh}m=1-m^2/3-4m^4/45-\dots$ gives, with $\varepsilon=1-t$,
\begin{equation}
m^2=3\varepsilon\left(1-\frac45\varepsilon+\dots\right).
\label{eq:near}
\end{equation}
At low temperature $y_b/(1-y_b)=e^{-2(1-2y_b)/t}$ gives
\begin{equation}
y_b=e^{-2/t}\left[1+\left(\frac4t-1\right)e^{-2/t}+\dots\right].
\label{eq:far}
\end{equation}
The leading forms $m=\sqrt{3\varepsilon}$ and $m=1-2e^{-2/t}$ cross at $t=$ 0.754.

On the same diagonal the spinodal has $p=q=t$, hence
\begin{equation}
y_s=\frac{1-\sqrt{1-t}}{2}=\frac t4+\frac{t^2}{16}+\dots
\label{eq:ys}
\end{equation}
Near the critical point the gap is wider than the spinodal by the factor $\sqrt3$. On cooling, $y_s$ falls linearly with $t$ while $y_b$ falls exponentially, so the metastable range between them comes to dominate the composition $y_s$.

\subsection{Numbers for the carbonitride model}

The characteristic temperatures are $\theta_0=$ 1800 K, $\theta_1=$ 481 K and $\theta_2=$ −241 K. They give $s=$ 0.0667 and $d=$ 0.200, which places the model on the reciprocal side of the crossover. Equation \eqref{eq:Tc} yields $T_c=$ 1960 K, and the expansion \eqref{eq:small} yields 1960 K. The critical tie line has slope $\delta z/\delta y=$ −0.820: one phase gains Nb and C, the other Ti and N.

If $|\Delta G|$ were lowered at fixed $L_1$ and $L_2$, the crossover \eqref{eq:cross} would come at 12.0 kJ/mol. Far below that value $T_c$ would tend to $\theta_1$, the critical temperature of metal unmixing. According to \eqref{eq:sens}, an increase of 1 kJ/mol raises $T_c$ by 36.0 K if made in $L_1$, by 24.2 K if made in $L_2$, and by 29.5 K if made in $\Delta G$, to first order.

With $L_1$ set to zero and $z=1/2$, the edge crossover is at $p_*=$ 0.0178, or a Nb fraction of 0.00446. Far below this fraction the spinodal temperature is linear in $y$ to leading order; far above it the square-root law takes over.

With both interaction parameters set to zero, $T_c=\theta_0$ and the diagonal tie line joins a TiN-rich phase to an NbC-rich one. The table lists the Nb fraction $y_b$ of the TiN-rich phase from the full condition, its two expansions, and the spinodal fraction $y_s$.

\begin{center}
\begin{tabular}{cccccc}
\hline
$T$ (K) & $t$ & $y_b$ & from \eqref{eq:near} & from \eqref{eq:far} & $y_s$\\
\hline
1700 & 0.942 & 0.297 & 0.297 & 0.166 & 0.380\\
1200 & 0.665 & 0.0701 & 0.0712 & 0.0617 & 0.211\\
700 & 0.388 & 0.00611 & 0.0160 & 0.00608 & 0.109\\
\hline
\end{tabular}
\end{center}

The crossover between the leading forms lies at 1360 K. At 1700 K the near-critical expansion is the closer one; at 700 K the low-temperature expansion is.